\section*{Why Newton iteration descends an exponential one thermal voltage per step}

\section{A solver that creeps}

\textbf{Q:} I solve for the potential of a thin transistor channel by Newton iteration. If I start too high, the potential falls by about 26 mV per iteration, for dozens of iterations. I expected quadratic convergence. What is the smallest equation that shows this?

\textbf{A:} One potential and one charge balance suffice. Take an n-type film of thickness $t$ behind an insulator of capacitance $C$ per area. Let the film potential $\psi$ be uniform and measured from flat band, where the electron density equals the density $N_D$ of ionized donors. The gate voltage $V_G$ is also measured from flat band, and $V_t=kT/q$. Raising $\psi$ attracts electrons. With Boltzmann statistics,
\begin{equation}
n=N_De^{\psi/V_t}.
\end{equation}
The net negative film charge has magnitude $qt(n-N_D)$ and must equal the gate charge $C(V_G-\psi)$. Hence
\begin{equation}
R(\psi)=qtN_D\left(e^{\psi/V_t}-1\right)-C(V_G-\psi)=0. \label{balance}
\end{equation}
Holes, traps and potential variation across the film are omitted for now. Newton's method replaces $R$ by its tangent and moves to the tangent's zero:
\begin{equation}
\psi'=\psi-\frac{R(\psi)}{R'(\psi)},\qquad
R'=\frac{qtN_D}{V_t}e^{\psi/V_t}+C .
\end{equation}
Here $\psi'$ is the next iterate, while $R'$ is a derivative. The whole step is taken.

\textbf{Q:} Why should such a step be about $V_t$?

\textbf{A:} Far above the root, the electron term dominates both the residual and its slope. It is the same exponential in both, apart from a factor $1/V_t$:
\begin{equation}
\frac{R}{R'}\approx
\frac{qtN_De^{\psi/V_t}}{qtN_De^{\psi/V_t}/V_t}=V_t .
\end{equation}
The enormous residual cancels against an equally enormous slope. The tangent to an exponential reaches zero one e-folding length back, wherever it is drawn. Each step therefore divides the electron density by about $e$, and removing many powers of $e$ takes many steps. Quadratic convergence is a statement about the neighbourhood of the root, which the iteration has not reached.

\section{The complete step}

\textbf{Q:} The insulator term is still there. Is $V_t$ a strict upper limit?

\textbf{A:} Not everywhere. Divide Eq.~\eqref{balance} by $CV_t$ and define
\begin{equation}
u=\frac{\psi}{V_t},\qquad g=\frac{V_G}{V_t},\qquad a=\frac{qtN_D}{CV_t}.
\end{equation}
The root $u_*$ obeys $ae^{u_*}+u_*=g+a$. Let
\begin{equation}
A=ae^{u_*},\qquad x=u-u_* .
\end{equation}
The carrier capacitance is the derivative of electron charge with respect to potential, so $A$ is its ratio to $C$ at the root. Substituting $u=u_*+x$ and then $A+u_*=g+a$ gives
\begin{align}
F(x)&=ae^{u}-a+u-g\nonumber\\
&=Ae^x+x+u_*-(g+a)\nonumber\\
&=A(e^x-1)+x .
\end{align}
Since $F'(x)=1+Ae^x$, the downward step in units of $V_t$ is
\begin{align}
d=\frac{F}{F'}&=\frac{Ae^x-A+x}{1+Ae^x}\nonumber\\
&=1-\frac{1+A-x}{1+Ae^x}. \label{step}
\end{align}
The second line follows by writing the numerator as $(1+Ae^x)-(1+A-x)$. The step is below $V_t$ for $x<1+A$, equal to it at $x=1+A$, and above it for larger $x$. It is close to $V_t$ when $|1+A-x|\ll1+Ae^x$.

\textbf{Q:} What does the threshold mean physically?

\textbf{A:} The linearized electron density at the new point is $n(1-d)$, because the slope of $n$ is $n/V_t$. A step longer than $V_t$ therefore predicts a negative density. Since $A+u_*=g+a$, the threshold is
\begin{equation}
\psi_{\rm th}=V_G+V_t(1+a).
\end{equation}
From exactly there, a step of $V_t$ ends at $V_G+aV_t$, where the gate charge is $-qtN_D$ and the donors alone balance it. From any higher start the linear model ends at a more negative gate charge, which it can balance only with a negative electron density. The true exponential stays positive.

\textbf{Q:} How large can the excess over $V_t$ be?

\textbf{A:} Put $y=x-1-A>0$. Dropping the 1 in the denominator of Eq.~\eqref{step} enlarges the fraction, so
\begin{equation}
d-1=\frac{y}{1+Ae^{1+A+y}}
<\frac{ye^{-y}}{Ae^{1+A}}
\le\frac{e^{-(2+A)}}{A}. \label{excess}
\end{equation}
The last inequality uses the maximum of $ye^{-y}$, which is $e^{-1}$ at $y=1$. For $A$ well above 1 the excess is negligible. For small $A$ the bound is large and a long step is possible.

\textbf{Q:} Can the iteration jump below the root and start oscillating?

\textbf{A:} Not for this equation. The next position is
\begin{align}
x'=x-d&=\frac{x(1+Ae^x)-Ae^x+A-x}{1+Ae^x}\nonumber\\
&=\frac{Ae^x}{1+Ae^x}\left(x-1+e^{-x}\right). \label{map}
\end{align}
The prefactor is the carriers' share of the total capacitance. The bracket is positive for every $x\ne0$, because $e^{-x}>1-x$. Thus every iterate after the start lies above the root. For $x>0$ we also have $F>0$, so the sequence descends.

Near the root the familiar convergence returns. For $x>0$, $e^{-x}<1-x+x^2/2$, and the prefactor is below 1, so
\begin{equation}
0<x'<\frac{x^2}{2}.
\end{equation}
From $x\le1$, successive upper bounds are $0.5$, $0.125$, $0.0078$, $3.1\times10^{-5}$ and $4.7\times10^{-10}$. Five steps are enough for an error below $10^{-9}V_t$.

\section{Counting the steps}

\textbf{Q:} Can I predict the length of the slow phase?

\textbf{A:} Let $K$ be the number of steps needed to go from $x_0>1$ to $x\le1$. Add the departures from unit steps. If $S$ is the sum of all shortfalls and $E$ the sum of all excesses,
\begin{equation}
x_K=x_0-K+S-E .
\end{equation}
For $1\le x<1+A$ the shortfall is
\begin{equation}
1-d=\frac{1+A-x}{1+Ae^x}
\le\frac{A}{1+Ae^x}<e^{-x}\le e^{-1}.
\end{equation}
Every step in the slow phase is therefore longer than $b=1-e^{-1}$. Counting back from the last iterate above 1, the positions exceed $1,1+b,1+2b,\ldots$, and a geometric series bounds the shortfalls:
\begin{equation}
S<\sum_{j=0}^{\infty}e^{-1-jb}=\frac{e^{-1}}{1-e^{-b}}<0.786 .
\end{equation}
For the excesses, Eq.~\eqref{excess} requires a sum of $ye^{-y}$ over points more than one unit apart. This function has a single peak, so the sum is at most its integral plus its peak value, $1+e^{-1}$. Thus
\begin{equation}
E\le\frac{(1+e^{-1})e^{-(1+A)}}{A}.
\end{equation}
The conditions $x_K\le1$ and $x_{K-1}>1$ now give
\begin{equation}
x_0-1-E\le K<x_0+0.786 . \label{count}
\end{equation}
When $E$ is small, the count is essentially the initial excess measured in thermal voltages.

\textbf{Q:} Put in numbers for a device.

\textbf{A:} Take rough values for a thin, lightly doped SnO$_2$ transistor channel at 300 K: $t=4$ nm, $N_D=10^{16}$ cm$^{-3}$, and a 20 nm insulator of relative permittivity 3.9. Then $C=0.1727\ \mu$F/cm$^2$ and $V_t=25.85$ mV. Let $V_G=0.50$ V. The donor charge is $6.41\times10^{-4}\ \mu$C/cm$^2$, so
\begin{equation}
a=\frac{6.41\times10^{-4}}{0.1727\times0.02585}=0.144,
\qquad g=\frac{0.50}{0.02585}=19.34 .
\end{equation}
Solving the balance numerically by bracketing its root gives $\psi_*=0.1199$ V, or $u_*=4.639$. Hence $A=g+a-u_*=14.85$, and the electron density is $1.03\times10^{18}$ cm$^{-3}$.

Now start at 1.0 V. The initial excess is
\begin{equation}
x_0=\frac{1.0-0.1199}{0.02585}=34.04 .
\end{equation}
Equation~\eqref{count} leaves one integer, $K=34$, since $E$ is negligible. Iterating Eq.~\eqref{balance} gives these values:
\begin{center}
\begin{tabular}{rrrr}
$k$ & $\psi$ (V) & $x$ & next step ($V_t$)\\
0 & 1.0000 & 34.04 & 1.000\\
10 & 0.7415 & 24.04 & 1.000\\
20 & 0.4830 & 14.04 & 1.000\\
30 & 0.2246 & 4.05 & 0.986\\
33 & 0.1514 & 1.22 & 0.714\\
34 & 0.1329 & 0.502 & 0.399\\
36 & 0.1200 & 0.0049 & 0.0048
\end{tabular}
\end{center}
The slow phase takes 34 steps, and four more bring the error below $10^{-9}V_t$. The threshold is at 0.530 V. Steps above it exceed $V_t$ by less than $3.3\times10^{-9}V_t$, which cannot be seen in the table.

\textbf{Q:} I would not deliberately start at twice the gate voltage. Does flat band avoid the trouble?

\textbf{A:} Here it creates it. At $\psi=0$, $R=-CV_G$ and $R'=C(1+a)$, so the first iterate is
\begin{equation}
\psi_1=\frac{V_G}{1+a}=\frac{0.50}{1.144}=0.437\ {\rm V}. \label{flat}
\end{equation}
At flat band there are few electrons, and the tangent does not foresee their exponential growth. It sends the film most of the way to the gate voltage, $12.3V_t$ above the root. The descent follows. Reaching $x\le1$ takes 13 steps including the upward one, and reaching $10^{-9}V_t$ takes 18.

\section{When the crawl stops early}

\textbf{Q:} What if the transistor is nearly off, with few carriers at the solution?

\textbf{A:} Then $A\ll1$, and the crawl need not last until the root. Equation~\eqref{step} gives nearly unit steps while $Ae^x\gg x$. Once $Ae^x\ll1$, the insulator controls the slope and $d\approx x$: one step covers nearly all the remaining distance. The change occurs around $x\approx-\ln A$, where the two capacitances match.

For a dimensionless example take $a=10^{-8}$, $g=5$ and $u_0=35$. The root is $u_*=5.000$ and $A=1.48\times10^{-6}$, so the capacitances match at $x=13.4$. The longest step begins at $x=11.94$, where $Ae^x=0.23$. Its length is
\begin{equation}
d=1+\frac{11.94-1}{1+0.23}\approx9.9 .
\end{equation}
The whole run takes 18 steps for an initial excess of 30. The one-$V_t$ rule thus describes the region where the exponential dominates, not every iteration towards every root.

\section{Remedies}

\textbf{Q:} Would limiting the step size help?

\textbf{A:} It depends on the direction. With a cap of $2V_t$, the start at 1.0 V still needs 38 steps, because no downward step is long enough to be capped. From flat band the same cap reduces the total from 18 to 7, because it prevents the jump to 0.437 V. Here the cap helps by avoiding the excessive potential, not by speeding the descent from it. In the nearly-off example above it does harm: it cuts the long downward steps and raises the total from 18 to 23.

\textbf{Q:} Is the slowness built into the charge balance itself?

\textbf{A:} No, it depends on the unknown that is linearized. Use the scaled electron charge $w=ae^u$. Since $u=\ln(w/a)$, the same balance reads
\begin{equation}
G(w)=\ln(w/a)+w-a-g=0 .
\end{equation}
With $G'=1/w+1=(1+w)/w$, Newton's method gives
\begin{align}
w'&=w-\frac{w\,[u+w-a-g]}{1+w}\nonumber\\
&=\frac{w(1+a+g-u)}{1+w}. \label{charge}
\end{align}
At the first flat-band iterate, $u=16.91$ and $w=Ae^{12.27}\approx3\times10^6$. One step gives $w'\approx20.48-16.91=3.57$, already of the order of the solution $w_*=A=14.85$. Five steps reach $|u-u_*|<10^{-9}$; Newton in the potential needs 17 from the same point.

Equation~\eqref{charge} also shows the limitation. Its result is positive only for $u<1+a+g$, the threshold found before. From 1.0 V, $u=38.68$ and $w'\approx20.48-38.68=-18.2$, for which the logarithm has no real value. One must first bring the start below the threshold. When the first iterate is positive, convergence follows from the shape of $G$: it is increasing and concave, so that iterate cannot exceed the root, and later ones rise towards it.

\textbf{Q:} Does the argument extend to a potential on a grid?

\textbf{A:} It does where carriers dominate the Jacobian. Write the discretized Poisson equation as $L\boldsymbol\psi+\boldsymbol\rho=\mathbf b$, where $L$ is the dielectric matrix, $\mathbf b$ holds donors and boundary terms, and $\boldsymbol\rho$ is the magnitude of the electron charge. If each $\rho_i\propto e^{\psi_i/V_t}$, let $D={\rm diag}(\rho_i/V_t)$, so that $\boldsymbol\rho=V_tD\mathbf1$, with $\mathbf1$ the vector of ones. The Newton change $\boldsymbol\delta$ obeys
\begin{equation}
(L+D)\boldsymbol\delta=\mathbf b-L\boldsymbol\psi-V_tD\mathbf1 .
\end{equation}
Adding $V_t(L+D)\mathbf1$ to both sides gives
\begin{equation}
\boldsymbol\delta=-V_t\mathbf1+(L+D)^{-1}
\left(\mathbf b-L\boldsymbol\psi+V_tL\mathbf1\right).
\end{equation}
When $D$ is large enough at every node to make the last term small compared with $V_t$, every potential falls by about $V_t$. Nodes with few carriers need not follow this rule. Nor does this cover a quantum density whose wavefunctions respond to the potential within the Newton step.

\section{The real channel}

\textbf{Q:} At 1.0 V your formula gives $6\times10^{32}$ electrons per cm$^3$. Surely Boltzmann statistics has failed?

\textbf{A:} It has, and this changes the iteration far more than the answer. To size the effect, replace the film by an infinite square well with electron mass $0.3m_e$. Its levels are $E_i=i^2E_1$, with $E_1=78$ meV. Fermi--Dirac filling gives the sheet density
\begin{equation}
n_s=N_2\sum_i\ln\left[1+e^{\eta-E_i/(kT)}\right],\qquad
N_2=\frac{m kT}{\pi\hbar^2},
\end{equation}
where $N_2=3.24\times10^{12}$ cm$^{-2}$. Here $\eta=\eta_0+\psi/V_t$, and $\eta_0$ is fixed by $n_s=N_Dt$ at flat band. The root moves by only 1.5 mV, but Newton from 1.0 V now needs 9 steps instead of 38. The first step is $20.9V_t$, so a cap of $2V_t$ now does harm and raises the count to 22. A deeply filled subband has a charge linear in $\psi$, so its tangent is not confined to one e-folding.

The crawl can survive between two densities: $N_2$, where degeneracy sets in, and $CV_t/q=2.8\times10^{10}$ cm$^{-2}$, where carrier and insulator capacitances match. Their ratio has logarithm 4.8, so for this film I would estimate at most about five slow steps. A long crawl from a very high start is thus a property of the Boltzmann model.

\textbf{Q:} How close is the rest of the example to a real SnO$_2$ device?

\textbf{A:} The donor density was chosen low, and the flat-band result depends on it. At $10^{18}$ cm$^{-3}$, with the other settings fixed, $a=14.4$ and Eq.~\eqref{flat} gives 0.033 V, only $1.3V_t$ above flat band. The flat-band start would then not produce a long crawl. It depends on the statistics too: with the original donors, the Fermi--Dirac subband filling above shortens the flat-band run from 18 steps to 9. At the original density, the assumption of uniform potential is only rough: uniformly distributed charge would produce a drop of about 15 mV across a film of relative permittivity 10, compared with $\psi_*=120$ mV. Interface traps with a rough density of $10^{12}$ cm$^{-2}$eV$^{-1}$, neutral at flat band, lower the root by 7.5 mV. This treats their charge as linear in $\psi$, so the equation keeps its form and the count from 1.0 V remains 38. The flat-band run does change: the trap capacitance is $0.93C$, so the first iterate falls from 0.437 V to 0.241 V and the total from 18 steps to 10. Traps confined to the gap would saturate near the band edge. With the bulk density of states for $0.3m_e$ that edge lies about 0.16 eV above the flat-band Fermi level, and the root shift becomes 7.2 mV. In the square-well model the band edge is the lowest subband, about 0.173 eV above the flat-band Fermi level and still above the Fermi level at the root. The well bottom, where there are no electron states, lies only 0.095 eV above the flat-band level; traps that saturated there would lower the root by about 5.5 mV. The linear form is thus reasonable at the root if the traps extend to the band edge, but it fails at the 1.0 V start. The step counts are the same for the linear form and for saturation at 0.16 eV or 0.095 eV.

The insulator field at the solution is 0.19 MV/cm, far below the rough 10 MV/cm at which good SiO$_2$ breaks down. For a rectangular 3 eV barrier and a tunnelling mass of $0.4m_e$, the tunnelling exponent is about 220, so direct tunnelling is negligible. So are holes, with a gap of roughly 3.6 eV. At 400 K, with donor density, gate voltage and start unchanged, the root is 0.156 V and the Boltzmann count falls to 29. The thermal voltage is larger, so each slow step covers more of the distance.

Numerical values quoted here were computed with a short program.
